# Image energy between two metal plates: the midpoint shift and ln 2: verification in Python

```python
"""
Image energy of an electron between two ideal grounded metal plates.
Result under test (Gaussian units):
  W(x) = e^2/(4 eps d) * [psi(x/d) + psi(1-x/d) + 2 gamma]
  W(d/2) = -e^2 ln2 / (eps d)
x: distance from the left plate, d: gap, eps: dielectric constant,
psi: digamma function, gamma: Euler constant, e: elementary charge.
Zero of energy: the same electron in unbounded dielectric.
Reduced quantities use u = x/d and energies in e^2/(eps d).
Example energies are in eV and lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, zeta

LN2 = np.log(2.0)


def w_closed(u):
    """Reduced image energy from the closed formula."""
    return (digamma(u) + digamma(1 - u) + 2 * np.euler_gamma) / 4


def reflect(u, orders):
    """Images made by actual repeated mirroring in plates at 0 and 1."""
    pos, sign, order = [], [], []
    for first_plate in (0, 1):
        z, plate, s = u, first_plate, 1
        for k in range(1, orders + 1):
            z = 2 * plate - z
            s = -s
            plate = 1 - plate
            pos.append(z)
            sign.append(s)
            order.append(k)
    return np.array(pos), np.array(sign), np.array(order)


def w_images(u, orders):
    """Half the image potential; last order is halved to speed convergence."""
    z, s, k = reflect(u, orders)
    weight = np.where(k == orders, 0.5, 1.0)
    return 0.5 * np.sum(weight * s / np.abs(z - u))


def w_modes(u):
    """Energy from the Poisson solution in lateral wave numbers."""
    def integrand(k):
        top = 2 * np.exp(-2*k) - np.exp(-2*k*u) - np.exp(-2*k*(1-u))
        return top / (-np.expm1(-2 * k))
    return 0.5 * quad(integrand, 0, 200, limit=400, epsabs=1e-11)[0]


# --- Image sum, closed formula and Poisson modes agree ---
for u in (0.2, 0.35, 0.5, 0.8):
    assert abs(w_images(u, 20000) - w_closed(u)) < 1e-7
    assert abs(w_modes(u) - w_closed(u)) < 1e-7
mid_images = w_images(0.5, 20000)
mid_modes = w_modes(0.5)
assert abs(mid_images + LN2) < 1e-7 and abs(mid_modes + LN2) < 1e-7

# --- Mode solution against a finite-difference boundary-value problem ---
n_cells, k_test, u_test = 2000, 3.0, 0.4
h = 1 / n_cells
band = np.zeros((3, n_cells - 1))
band[0, 1:] = band[2, :-1] = -1 / h**2
band[1] = 2 / h**2 + k_test**2
rhs = np.zeros(n_cells - 1)
node = round(u_test * n_cells) - 1
rhs[node] = 1 / h
g_numeric = solve_banded((1, 1), band, rhs)[node]
g_formula = (np.sinh(k_test*u_test) * np.sinh(k_test*(1-u_test))
             / (k_test * np.sinh(k_test)))
assert abs(g_numeric / g_formula - 1) < 1e-5

# --- Boundary condition selects the order of summation ---
def plate_potential(z, s, u, plate, rho):
    return (1 / np.hypot(plate - u, rho)
            + np.sum(s / np.hypot(plate - z, rho)))

n_rear = 10000
z, s, k = reflect(0.5, 4 * n_rear)
in_order = k <= 2 * n_rear
two_to_one = (k % 2 == 1) | (k <= 2 * n_rear)
for plate in (0, 1):
    for rho in (0.3, 1.5):
        good = plate_potential(z[in_order], s[in_order], 0.5, plate, rho)
        assert abs(good) < 2 / (2 * n_rear)
        bad_plate = plate_potential(z[two_to_one], s[two_to_one],
                                    0.5, plate, rho)
        assert abs(bad_plate + LN2) < 1e-3
bad_energy = 0.5 * np.sum(s[two_to_one] / np.abs(z[two_to_one] - 0.5))
assert abs(bad_energy + 1.5 * LN2) < 1e-3

# --- Factor one half: force of fixed images equals minus the slope ---
u = 0.3
z, s, k = reflect(u, 4000)
force = np.sum(s * (u - z) / np.abs(u - z)**3)
slope = (w_closed(u + 1e-5) - w_closed(u - 1e-5)) / 2e-5
assert abs(force + slope) < 1e-5

# --- Additive constant: pull on the right plate equals dW/dd ---
u = 0.4
z, s, k = reflect(u, 400)
z_all, s_all = np.append(z, u), np.append(s, 1)
rho = np.linspace(0, 12, 4001)
normal_field = np.zeros_like(rho)
for zi, si in zip(z_all, s_all):
    normal_field += si * (1 - zi) / ((1 - zi)**2 + rho**2)**1.5
plate_pull = simpson(normal_field**2 * rho, x=rho) / 4
step = 1e-5
energy_slope = (w_closed(u/(1+step))/(1+step)
                - w_closed(u/(1-step))/(1-step)) / (2*step)
assert abs(plate_pull - energy_slope) < 1e-5

# --- Concavity of the closed formula; midpoint curvature from the mode integral ---
grid = np.linspace(0.02, 0.98, 193)
assert np.all(np.diff(w_closed(grid), 2) < 0)
hs = 0.01
curvature = (w_modes(0.5+hs) - 2*w_modes(0.5) + w_modes(0.5-hs)) / hs**2
assert abs(curvature / (-7 * zeta(3)) - 1) < 2e-3

# --- Example: rough values for a hafnium-oxide film ---
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
d, phi = 3.0, 2.0                                       # nm, eV
eps_opt, eps_static, eps_si = 4.0, 20.0, 11.7
field_mv_cm, breakdown_mv_cm = 1.0, 5.0
field = field_mv_cm * 0.1                               # V/nm
mass_ratio, temperature = 0.15, 300.0
screening = 0.05                                        # nm
phonon_ev, plasmon_ev = 0.05, 10.0
scale = e2 / (eps_opt * d)
shift = -scale * LN2
shift_static = -e2 * LN2 / (eps_static * d)


def barrier(x, f=field):
    return phi - f * x + scale * w_closed(x / d)


def barrier_top(f):
    found = minimize_scalar(lambda x: -barrier(x, f), method="bounded",
                            bounds=(0.02*d, 0.98*d), options={"xatol": 1e-10})
    return found.x


weak = 1e-3
weak_move = barrier_top(weak) - d / 2
weak_formula = -weak * eps_opt * d**3 / (7 * zeta(3) * e2)
assert abs(weak_move / weak_formula - 1) < 1e-3
x_top = barrier_top(field)
top = barrier(x_top)
assert x_top < d / 2 and top > barrier(d / 2)
schottky = np.sqrt(e2 * field / eps_opt)
one_plate = minimize_scalar(lambda x: field*x + e2/(4*eps_opt*x),
                            method="bounded", bounds=(0.05, 20))
assert abs(one_plate.fun - schottky) < 1e-8

# --- Real electrodes: reflection factors replace -1 ---
def reflection(k, eps, eps_plate, kappa):
    return (eps*k - eps_plate*kappa) / (eps*k + eps_plate*kappa)


def induced_mode(k, r_left, r_right):
    a = np.exp(-k * d)
    return (((r_left + r_right)*a + 2*r_left*r_right*a*a)
            / (1 - r_left*r_right*a*a))


def matched_mode(k, eps, left, right):
    """Midpoint induced mode from the interface conditions."""
    (el, kl), (er, kr) = left, right
    a, b = np.exp(-k*d/2), np.exp(k*d)
    matrix = np.array([[1, -1, -1, 0],
                       [el*kl, -eps*k, eps*k, 0],
                       [0, -b, -1/b, 1],
                       [0, -eps*k*b, eps*k/b, -er*kr]])
    amp = np.linalg.solve(matrix, [a, eps*k*a, a, -eps*k*a])
    return amp[1] / a + amp[2] * a


def metal_kappa(k, lam):
    return np.sqrt(k*k + 1/lam**2)


for k in (0.2, 0.7, 1.5):
    km = metal_kappa(k, screening)
    rm = reflection(k, eps_opt, 1.0, km)
    rs = reflection(k, eps_opt, eps_si, k)
    direct = matched_mode(k, eps_opt, (1.0, km), (eps_si, k))
    assert abs(direct - induced_mode(k, rm, rs)) < 1e-9


def metal_shift(lam):
    def integrand(k):
        r = reflection(k, eps_opt, 1.0, metal_kappa(k, lam))
        return induced_mode(k, r, r)
    return e2 / (2*eps_opt) * quad(integrand, 1e-9, 20, limit=300)[0]


r_si = (eps_opt - eps_si) / (eps_opt + eps_si)
silicon_shift = e2 / (2*eps_opt) * quad(
    lambda k: induced_mode(k, -1.0, r_si), 0, 20, limit=300)[0]
screened_shift = metal_shift(screening)
wide_gap = d + 2 * eps_opt * screening
wide_shift = -e2 * LN2 / (eps_opt * wide_gap)
assert abs(metal_shift(1e-6) / shift - 1) < 1e-4
assert abs(screened_shift / wide_shift - 1) < 5e-3

# --- Tunnelling at the emitter Fermi level (WKB) ---
hbar2_2m = const.hbar**2 / (2*const.m_e*const.e) * 1e18  # eV nm^2


def wkb(potential, left, right, mass=mass_ratio):
    f = lambda x: np.sqrt(max(potential(x), 0.0) * mass / hbar2_2m)
    return 2 * quad(f, left, right, limit=300)[0]


x_in = brentq(barrier, 1e-4, x_top)
x_out = brentq(barrier, x_top, d - 1e-4)
s_bare = wkb(lambda x: phi - field*x, 0, d)
s_rigid = wkb(lambda x: phi - field*x + shift, 0, d)
s_image = wkb(barrier, x_in, x_out)
s_heavy = wkb(barrier, x_in, x_out, 1.2 * mass_ratio)
assert s_image < s_rigid < s_bare
kt = const.k * temperature / const.e
assert top / kt > s_image
transit = (d*1e-9 * np.sqrt(mass_ratio*const.m_e/(2*phi*const.e))) * 1e15
phonon_time = const.hbar / (phonon_ev*const.e) * 1e15
plasmon_time = const.hbar / (plasmon_ev*const.e) * 1e15
assert plasmon_time < transit < phonon_time

print("REDUCED MIDPOINT ENERGY, unit e^2/(eps d)")
for n in (1, 2, 3, 4, 10):
    z, s, k = reflect(0.5, n)
    print(f"after {n} reflections: {0.5*np.sum(s/np.abs(z-0.5)):.4f}")
print(f"image sum, 20000 reflections, last at half weight: {mid_images:.6f}")
print(f"Poisson mode integral: {mid_modes:.6f}")
print(f"minus ln 2: {-LN2:.6f}")
print(f"two-to-one order, false energy: {bad_energy:.4f}")
print(f"two-to-one plate potential, q/(eps d): {bad_plate:.4f}")
print(f"two nearest images / full sum: {1/LN2:.4f}")
print(f"midpoint curvature, e^2/(eps d^3): {curvature:.3f}")
print(f"minus 7 zeta(3): {-7*zeta(3):.3f}")
print("EXAMPLE INPUTS (rough)")
print(f"gap: {d:.1f} nm; bare barrier: {phi:.1f} eV")
print(f"eps optical: {eps_opt:.1f}; static: {eps_static:.1f}")
print(f"field: {field_mv_cm:.1f} MV/cm; mass: {mass_ratio:.2f} m_e")
print(f"temperature: {temperature:.0f} K")
print(f"metal screening length: {screening:.2f} nm")
print(f"silicon dielectric constant: {eps_si:.1f}")
print(f"phonon: {phonon_ev:.2f} eV; plasmon: {plasmon_ev:.0f} eV")
print("EXAMPLE RESULTS")
print(f"e^2: {e2:.5f} eV nm")
print(f"e^2/(eps d): {scale:.5f} eV")
print(f"midpoint shift: {shift:.5f} eV = {shift*const.e:.3e} J")
print(f"voltage across gap: {field*d:.2f} V")
print(f"barrier at midpoint with field: {barrier(d/2):.4f} eV")
print(f"barrier top position: {x_top:.3f} nm")
print(f"barrier top height: {top:.4f} eV")
print(f"lowering of top below bare barrier: {phi-top:.4f} eV")
print(f"one-plate Schottky lowering: {schottky:.4f} eV")
print(f"weak field {weak*10:.2f} MV/cm, top moves: {weak_move:.5f} nm")
print(f"same from curvature formula: {weak_formula:.5f} nm")
print(f"turning points: {x_in:.4f} and {x_out:.4f} nm")
print(f"WKB exponent, bare barrier: {s_bare:.3f}")
print(f"WKB exponent, rigid midpoint shift: {s_rigid:.3f}")
print(f"WKB exponent, full image energy: {s_image:.3f}")
print(f"ratio of WKB exponentials to bare barrier, rigid shift: {np.exp(s_bare-s_rigid):.2f}")
print(f"ratio of WKB exponentials to bare barrier, full image, ideal unscreened plates only: {np.exp(s_bare-s_image):.2f}")
print("NEGLECTED EFFECTS")
print(f"shift with metal screening: {screened_shift:.5f} eV")
print(f"shift from widened gap {wide_gap:.2f} nm: {wide_shift:.5f} eV")
print(f"shift, one silicon electrode: {silicon_shift:.5f} eV")
print(f"shift with static constant: {shift_static:.5f} eV")
print(f"traversal time: {transit:.2f} fs")
print(f"phonon response time: {phonon_time:.1f} fs")
print(f"plasmon response time: {plasmon_time:.3f} fs")
print(f"WKB exponent, 20% heavier mass: {s_heavy:.3f}")
print(f"thermal energy: {kt:.5f} eV; top/kT: {top/kt:.1f}")
print(f"rough breakdown field: {breakdown_mv_cm:.1f} MV/cm")
print(f"field / breakdown field: {field_mv_cm/breakdown_mv_cm:.2f}")
print("done: every assertion held")
```

Output:

```
REDUCED MIDPOINT ENERGY, unit e^2/(eps d)
after 1 reflections: -1.0000
after 2 reflections: -0.5000
after 3 reflections: -0.8333
after 4 reflections: -0.5833
after 10 reflections: -0.6456
image sum, 20000 reflections, last at half weight: -0.693147
Poisson mode integral: -0.693147
minus ln 2: -0.693147
two-to-one order, false energy: -1.0397
two-to-one plate potential, q/(eps d): -0.6931
two nearest images / full sum: 1.4427
midpoint curvature, e^2/(eps d^3): -8.418
minus 7 zeta(3): -8.414
EXAMPLE INPUTS (rough)
gap: 3.0 nm; bare barrier: 2.0 eV
eps optical: 4.0; static: 20.0
field: 1.0 MV/cm; mass: 0.15 m_e
temperature: 300 K
metal screening length: 0.05 nm
silicon dielectric constant: 11.7
phonon: 0.05 eV; plasmon: 10 eV
EXAMPLE RESULTS
e^2: 1.43996 eV nm
e^2/(eps d): 0.12000 eV
midpoint shift: -0.08318 eV = -1.333e-20 J
voltage across gap: 0.30 V
barrier at midpoint with field: 1.7668 eV
barrier top position: 0.879 nm
barrier top height: 1.8030 eV
lowering of top below bare barrier: 0.1970 eV
one-plate Schottky lowering: 0.1897 eV
weak field 0.01 MV/cm, top moves: -0.00891 nm
same from curvature formula: -0.00891 nm
turning points: 0.0451 and 2.9472 nm
WKB exponent, bare barrier: 16.188
WKB exponent, rigid midpoint shift: 15.820
WKB exponent, full image energy: 14.631
ratio of WKB exponentials to bare barrier, rigid shift: 1.45
ratio of WKB exponentials to bare barrier, full image, ideal unscreened plates only: 4.74
NEGLECTED EFFECTS
shift with metal screening: -0.07332 eV
shift from widened gap 3.40 nm: -0.07339 eV
shift, one silicon electrode: -0.07037 eV
shift with static constant: -0.01664 eV
traversal time: 1.39 fs
phonon response time: 13.2 fs
plasmon response time: 0.066 fs
WKB exponent, 20% heavier mass: 16.028
thermal energy: 0.02585 eV; top/kT: 69.7
rough breakdown field: 5.0 MV/cm
field / breakdown field: 0.20
done: every assertion held
```
